# Resistivity of Plated Copper with Ten Percent Spherical Voids: a numerical check

```python
# Resistivity of copper holding a volume fraction f of insulating spherical voids.
# With s = effective conductivity / conductivity of copper, the results under test are
#   volume loss only      s = 1 - f
#   Maxwell               s = (1 - f)/(1 + f/2)
#   symmetric Bruggeman   s = 1 - 3 f/2      (f < 2/3)
#   differential scheme   s = (1 - f)**1.5
# The relative resistivity rise is 1/s - 1.
# Main independent check: finite-volume solution of the current flow around voids.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq


def s_volume(f):
    return 1 - f


def s_maxwell(f):
    return (1 - f) / (1 + f / 2)


def s_bruggeman(f):
    return 1 - 1.5 * f


def s_differential(f):
    return (1 - f) ** 1.5


def rise(s):
    return 1 / s - 1


def open_faces(axis, semi, n, sub=8):
    """Open area fraction of all grid faces normal to axis; void centred at origin."""
    h = 1.0 / n
    others = [k for k in range(3) if k != axis]
    shape = [n, n, n]
    shape[axis] = n + 1
    total = np.zeros(shape)

    def along(values, k):
        form = [1, 1, 1]
        form[k] = len(values)
        return (values / semi[k]).reshape(form) ** 2

    normal_part = along(np.arange(n + 1) * h, axis)
    for p in range(sub):
        part_p = along((np.arange(n) + (p + 0.5) / sub) * h, others[0])
        for q in range(sub):
            part_q = along((np.arange(n) + (q + 0.5) / sub) * h, others[1])
            total += (normal_part + part_p + part_q) > 1
    return total / sub**2


def solve_flow(semi, n=40):
    """Conductivity ratio of a cubic array of voids, current along x.

    One octant of the cell is a unit cube with the void centre at a corner.
    Faces x=0 and x=1 are held at potentials 0 and 1; the others are mirrors.
    """
    gx, gy, gz = [open_faces(k, semi, n) for k in range(3)]
    left, right = 2 * gx[0], 2 * gx[-1]      # half-cell distance to electrodes
    gx, gy, gz = gx[1:-1], gy[:, 1:-1], gz[:, :, 1:-1]

    def apply(u):
        out = np.zeros_like(u)
        flow = gx * (u[1:] - u[:-1])
        out[:-1] -= flow
        out[1:] += flow
        flow = gy * (u[:, 1:] - u[:, :-1])
        out[:, :-1] -= flow
        out[:, 1:] += flow
        flow = gz * (u[:, :, 1:] - u[:, :, :-1])
        out[:, :, :-1] -= flow
        out[:, :, 1:] += flow
        out[0] += left * u[0]
        out[-1] += right * u[-1]
        return out

    diag = np.zeros((n, n, n))
    diag[:-1] += gx
    diag[1:] += gx
    diag[:, :-1] += gy
    diag[:, 1:] += gy
    diag[:, :, :-1] += gz
    diag[:, :, 1:] += gz
    diag[0] += left
    diag[-1] += right
    inverse = np.where(diag > 0, 1 / np.where(diag > 0, diag, 1), 0)

    source = np.zeros((n, n, n))
    source[-1] = right
    u = np.zeros_like(source)
    residual = source.copy()
    z = inverse * residual
    direction = z.copy()
    rz = np.sum(residual * z)
    start = np.linalg.norm(source)
    for _ in range(1500):
        image = apply(direction)
        step = rz / np.sum(direction * image)
        u += step * direction
        residual -= step * image
        if np.linalg.norm(residual) < 1e-8 * start:
            break
        z = inverse * residual
        rz_new = np.sum(residual * z)
        direction = z + (rz_new / rz) * direction
        rz = rz_new
    assert np.linalg.norm(source - apply(u)) < 1e-6 * start
    return np.sum(right * (1 - u[-1])) / n


def void_axes(f, proportions):
    """Semi-axes in octant units for an ellipsoidal void of volume fraction f."""
    p = np.array(proportions, dtype=float)
    return p * (6 * f / (np.pi * np.prod(p))) ** (1 / 3)


def inner_field(s_in, s_out):
    """Field in a sphere / applied field, from matching potential and current."""
    matrix = np.array([[1.0, -1.0], [s_in, 2 * s_out]])
    return np.linalg.solve(matrix, np.array([1.0, s_out]))[0]


def coated_void_dipole(f, s):
    """Outer dipole of a void in a copper shell (outer radius 1) in medium s."""
    # potentials / cos(theta): shell a r + b/r^2, outside -r + d/r^2
    matrix = np.array([[1, -2 / f, 0], [1, 1, -1], [1, -2, 2 * s]], dtype=float)
    return np.linalg.solve(matrix, np.array([0.0, -1.0, -s]))[2]


def depolarization(axes, k):
    a = np.array(axes, dtype=float)
    return quad(lambda t: np.prod(a) / 2 / ((t + a[k] ** 2)
                * np.sqrt(np.prod(t + a**2))), 0, np.inf)[0]


def s_shape(f, alpha):
    """Maxwell argument for voids with dipole coefficient alpha (sphere: -3/2)."""
    return (1 + 2 * f * alpha / 3) / (1 - f * alpha / 3)


# ---------- example inputs (copper values are rough) ----------
f = 0.10
rho0 = 1.7            # uOhm cm
density = 8.5e22      # electrons per cm3
temp_coeff = 0.4      # percent per K
length_mm, width_um, thick_um = 10.0, 100.0, 20.0
radius_nm = 1000.0
aspect = 2.0

# ---------- tests of the four conductivity laws ----------
flow_sphere = solve_flow(void_axes(f, (1, 1, 1)))
# grid error of the curved wall; tolerance is under half the Maxwell-Bruggeman gap
assert abs(flow_sphere - s_maxwell(f)) < 0.003
tube_radius = np.sqrt(4 * f / np.pi)
flow_tube = solve_flow((1e6, tube_radius, tube_radius))
assert abs(flow_tube - s_volume(f)) < 0.001     # area sampling error

for x in (0.02, 0.1, 0.3, 0.6):
    assert abs(coated_void_dipole(x, s_maxwell(x))) < 1e-12
    root = brentq(lambda s: x * inner_field(0, s)
                  + (1 - x) * inner_field(1, s) - 1, 1e-6, 1, xtol=1e-13)
    assert abs(root - s_bruggeman(x)) < 1e-9
assert abs(coated_void_dipole(f, s_bruggeman(f))) > 1e-3

steps = 20000
small = 1 - (1 - f) ** (1 / steps)
built = 1.0
for _ in range(steps):
    built *= 1 - 1.5 * small
assert abs(built - s_differential(f)) < 1e-5
assert s_bruggeman(f) < s_differential(f) < s_maxwell(f) < s_volume(f)

# ---------- void shape: flattened voids facing the current or edge-on ----------
L_face = depolarization((1, aspect, aspect), 0)
L_edge = depolarization((1, aspect, aspect), 1)
assert abs(L_face + 2 * L_edge - 1) < 1e-7
alpha_face, alpha_edge = -1 / (1 - L_face), -1 / (1 - L_edge)
f_test = 0.03
for proportions, alpha in (((1, aspect, aspect), alpha_face),
                           ((aspect, 1, aspect), alpha_edge)):
    drop_flow = 1 - solve_flow(void_axes(f_test, proportions))
    drop_formula = 1 - s_shape(f_test, alpha)
    # grid error at the sharp rim and finite void size in the array
    assert abs(drop_flow / drop_formula - 1) < 0.04
s_face = s_shape(f, alpha_face)
s_random = s_shape(f, (alpha_face + 2 * alpha_edge) / 3)

# ---------- diffuse electron scattering at the void walls ----------
# missing current near a diffuse wall, as a thickness in mean free paths
skin = dblquad(lambda u, z: 0.75 * (1 - u * u) * np.exp(-z / u),
               0, 40, 0, 1)[0]
assert abs(skin - 3 / 16) < 1e-5
n_si = density * 1e6
k_fermi = (3 * np.pi**2 * n_si) ** (1 / 3)
free_path_nm = const.hbar * k_fermi / (n_si * const.e**2 * rho0 * 1e-8) * 1e9
f_skin = f * (1 + skin * free_path_nm / radius_nm) ** 3
skin_extra = rise(s_maxwell(f_skin)) - rise(s_maxwell(f))

# ---------- output ----------
area_m2 = width_um * thick_um * 1e-12
res0 = rho0 * 1e-8 * length_mm * 1e-3 / area_m2 * 1e3
print(f"void volume fraction: {100 * f:.1f} %")
print(f"void-free resistivity (rough): {rho0:.2f} uOhm cm")
print(f"trace length: {length_mm:.0f} mm")
print(f"trace width: {width_um:.0f} um")
print(f"trace thickness: {thick_um:.0f} um")
print(f"void radius: {radius_nm / 1000:.1f} um")
print(f"void-free trace resistance: {res0:.2f} mOhm")
for name, law in (("volume loss", s_volume), ("Maxwell", s_maxwell),
                  ("Bruggeman", s_bruggeman), ("differential", s_differential)):
    s = law(f)
    print(f"{name}: conductivity ratio {s:.5f}, rise {100 * rise(s):.2f} %, "
          f"resistivity {rho0 / s:.4f} uOhm cm, trace {res0 / s:.2f} mOhm")
print(f"flow solution, cubic array: conductivity ratio {flow_sphere:.5f}")
print(f"flow solution, cubic array: rise {100 * rise(flow_sphere):.2f} %")
print(f"flow solution, straight tubes: conductivity ratio {flow_tube:.5f}")
print(f"Maxwell rise / volume-loss rise: "
      f"{rise(s_maxwell(f)) / rise(s_volume(f)):.4f}")
gap = rise(s_bruggeman(f)) - rise(s_maxwell(f))
print(f"Bruggeman rise minus Maxwell rise: {100 * gap:.2f} percentage points")
print(f"porosity read from Maxwell rise by volume-loss rule: "
      f"{100 * (1 - s_maxwell(f)):.2f} %")
print(f"flattened voids, aspect ratio: {aspect:.1f}")
print(f"depolarization factor, short axis: {L_face:.4f}")
print(f"depolarization factor, long axis: {L_edge:.4f}")
print(f"rise, flattened voids at random: {100 * rise(s_random):.2f} %")
print(f"Maxwell-type estimate of rise, flattened voids facing current: {100 * rise(s_face):.2f} %")
print(f"electron density (rough): {density:.2e} per cm3")
print(f"electron mean free path: {free_path_nm:.1f} nm")
print(f"insulating skin / mean free path: {skin:.4f}")
print(f"insulating skin thickness: {skin * free_path_nm:.2f} nm")
print(f"extra rise from wall scattering: {100 * skin_extra:.2f} percentage points")
print(f"temperature coefficient (rough): {temp_coeff:.1f} % per K")
mimic = 100 * (s_maxwell(f) / s_bruggeman(f) - 1) / temp_coeff
print(f"temperature error mimicking Maxwell-Bruggeman gap: {mimic:.1f} K")
print("all good")
```

It prints:

```
void volume fraction: 10.0 %
void-free resistivity (rough): 1.70 uOhm cm
trace length: 10 mm
trace width: 100 um
trace thickness: 20 um
void radius: 1.0 um
void-free trace resistance: 85.00 mOhm
volume loss: conductivity ratio 0.90000, rise 11.11 %, resistivity 1.8889 uOhm cm, trace 94.44 mOhm
Maxwell: conductivity ratio 0.85714, rise 16.67 %, resistivity 1.9833 uOhm cm, trace 99.17 mOhm
Bruggeman: conductivity ratio 0.85000, rise 17.65 %, resistivity 2.0000 uOhm cm, trace 100.00 mOhm
differential: conductivity ratio 0.85381, rise 17.12 %, resistivity 1.9911 uOhm cm, trace 99.55 mOhm
flow solution, cubic array: conductivity ratio 0.85714
flow solution, cubic array: rise 16.67 %
flow solution, straight tubes: conductivity ratio 0.89999
Maxwell rise / volume-loss rise: 1.5000
Bruggeman rise minus Maxwell rise: 0.98 percentage points
porosity read from Maxwell rise by volume-loss rule: 14.29 %
flattened voids, aspect ratio: 2.0
depolarization factor, short axis: 0.5272
depolarization factor, long axis: 0.2364
rise, flattened voids at random: 17.64 %
Maxwell-type estimate of rise, flattened voids facing current: 24.62 %
electron density (rough): 8.50e+22 per cm3
electron mean free path: 38.7 nm
insulating skin / mean free path: 0.1875
insulating skin thickness: 7.25 nm
extra rise from wall scattering: 0.41 percentage points
temperature coefficient (rough): 0.4 % per K
temperature error mimicking Maxwell-Bruggeman gap: 2.1 K
all good
```
